# Average Failure Probability under Gaussian Dose Variation: verification in Python

```python
"""
Result under test: if ln p(D) = ln p0 - s (D - D0) and the local mean dose D is
Gaussian with mean D0 and standard deviation d, the average failure probability
is p0 * exp(s^2 d^2 / 2).
  D, D0 : local mean dose and its average, mJ/cm2
  s     : natural-log slope, per mJ/cm2;  d : dose standard deviation, mJ/cm2
  p0    : failure probability of one contact hole at dose D0
  x     : dose deviation D - D0;  c : curvature of ln p, per (mJ/cm2)^2
Averages are computed by quadrature or random sampling and compared with the
closed formulas. A Poisson counting model supplies a curve that is not straight.
"""
import numpy as np
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import gammaln, ndtr, pdtr
from scipy.stats import gamma

mean_dose = 40.0
decade_dose = 2.0
p0 = 1e-8
d = 0.6
holes = 1e8
s = np.log(10) / decade_dose


def gauss_average(func, width, kinks=None):
    """Average of func(x) over a zero-mean Gaussian, by quadrature."""
    def integrand(x):
        weight = np.exp(-0.5 * (x / width) ** 2) / (width * np.sqrt(2 * np.pi))
        return weight * func(x)
    return quad(integrand, -10 * width, 10 * width, points=kinks,
                epsabs=0, epsrel=1e-9, limit=300)[0]


def factor(slope, width):
    return np.exp(0.5 * (slope * width) ** 2)


def linear_ratio(x):
    return np.exp(-s * x)


# Main result, failure-weighted dose, and dose penalty
M = factor(s, d)
M_quad = gauss_average(linear_ratio, d)
assert abs(M_quad / M - 1) < 1e-8
fail_shift = gauss_average(lambda x: x * linear_ratio(x), d) / M_quad
fail_var = gauss_average(
    lambda x: (x - fail_shift) ** 2 * linear_ratio(x), d) / M_quad
assert abs(fail_shift + s * d**2) < 1e-7
assert abs(np.sqrt(fail_var) - d) < 1e-7
below = gauss_average(lambda x: linear_ratio(x) * (x < 0), d, [0.0]) / M_quad
assert abs(below - ndtr(s * d)) < 1e-7
penalty = s * d**2 / 2
restored = gauss_average(lambda x: linear_ratio(x + penalty), d)
assert abs(restored - 1) < 1e-8

print(f"mean dose: {mean_dose:.1f} mJ/cm2")
print(f"dose per decade of failure probability: {decade_dose:.1f} mJ/cm2")
print(f"slope in decades: {1/decade_dose:.3f} per mJ/cm2")
print(f"natural-log slope s: {s:.4f} per mJ/cm2")
print(f"dose standard deviation d: {d:.2f} mJ/cm2")
print(f"relative dose standard deviation: {100*d/mean_dose:.2f} %")
print(f"failure probability at mean dose p0: {p0:.1e}")
print(f"s*d: {s*d:.4f}")
print(f"exponent s^2 d^2/2: {0.5*(s*d)**2:.4f}")
print(f"factor, formula: {M:.5f}")
print(f"factor, quadrature: {M_quad:.5f}")
print(f"average failure probability: {p0*M_quad:.4e}")
print(f"wrong factor if decade slope is used as s: "
      f"{factor(1/decade_dose, d):.4f}")
print(f"mean dose shift among failures: {fail_shift:.4f} mJ/cm2")
print(f"dose spread among failures: {np.sqrt(fail_var):.4f} mJ/cm2")
print(f"share of failures below mean dose: {100*below:.2f} %")
print(f"extra mean dose that restores p0: {penalty:.4f} mJ/cm2")


# Probability cannot exceed one
def capped_formula(base, width):
    reach = np.log(1 / base) / s
    return (base * factor(s, width) * ndtr(reach / width - s * width)
            + ndtr(-reach / width))


stress_p0, stress_d = 1e-2, 3.0
stress_reach = np.log(1 / stress_p0) / s
stress_avg = gauss_average(
    lambda x: min(1.0, stress_p0 * np.exp(-s * x)), stress_d, [-stress_reach])
stress_naive = stress_p0 * factor(s, stress_d)
assert abs(stress_avg / capped_formula(stress_p0, stress_d) - 1) < 1e-7
assert stress_naive > 1 > stress_avg
cap_change = capped_formula(p0, d) / (p0 * M) - 1
assert abs(cap_change) < 1e-10
print(f"dose drop at which line reaches p=1: {np.log(1/p0)/s:.2f} mJ/cm2")
print(f"stress case: p0 = {stress_p0:.2f}, d = {stress_d:.1f} mJ/cm2")
print(f"stress case, simple formula: {stress_naive:.3f}")
print(f"stress case, average with p<=1: {stress_avg:.4f}")


# Poisson counting model: failure when the count does not exceed a threshold
def relative_slope(mu, threshold):
    log_pmf = threshold * np.log(mu) - mu - gammaln(threshold + 1)
    return mu * np.exp(log_pmf) / pdtr(threshold, mu)


candidates = []
for threshold in range(5, 80):
    mu = brentq(lambda m: relative_slope(m, threshold) - s * mean_dose,
                threshold + 1, threshold + 100)
    mismatch = abs(np.log(pdtr(threshold, mu) / p0))
    candidates.append((mismatch, threshold, mu))
_, count_limit, mean_count = min(candidates)
count_p0 = pdtr(count_limit, mean_count)


def count_ratio(x):
    return pdtr(count_limit, mean_count * (1 + x / mean_dose)) / count_p0


h = 0.05
log_plus, log_minus = np.log(count_ratio(h)), np.log(count_ratio(-h))
assert abs((log_plus - log_minus) / (2 * h) + s) < 1e-4
c = (log_plus + log_minus) / h**2


def curved_factor(width):
    q = 1 - c * width**2
    return np.exp((s * width) ** 2 / (2 * q)) / np.sqrt(q)


count_M = gauss_average(count_ratio, d)
assert abs(curved_factor(d) / count_M - 1) < 1e-3
assert abs(curved_factor(d) - count_M) < 0.2 * abs(M - count_M)
count_shift = gauss_average(lambda x: x * count_ratio(x), d) / count_M
assert abs(count_shift / (-s * d**2) - 1) < 0.03
step = 0.5
avg_high = gauss_average(lambda x: count_ratio(x + step), d)
avg_low = gauss_average(lambda x: count_ratio(x - step), d)
averaged_slope = -np.log(avg_high / avg_low) / (2 * step)
assert abs(averaged_slope / s - 1) < 0.03
shot_width = mean_dose / np.sqrt(mean_count)

print(f"counting model: threshold count {count_limit}, "
      f"mean count {mean_count:.2f}")
print(f"counting model: failure probability at mean dose {count_p0:.3e}")
print(f"counting model: curvature c {c:.5f} per (mJ/cm2)^2")
print(f"counting model: factor by quadrature {count_M:.5f}")
print(f"counting model: factor by curved formula {curved_factor(d):.5f}")
print(f"counting model: change from straight line {100*(count_M/M-1):.2f} %")
print(f"counting model: dose shift among failures {count_shift:.4f} mJ/cm2")
print(f"counting model: slope after averaging {averaged_slope:.4f} per mJ/cm2")
print(f"counting model: shot noise as a dose spread {shot_width:.2f} mJ/cm2")
print(f"wrong factor if shot noise is put into d: {factor(s, shot_width):.2e}")
for width in (0.2, 0.4, 0.8, 1.2):
    scan_M = gauss_average(count_ratio, width)
    assert abs(curved_factor(width) / scan_M - 1) < 0.01
    print(f"scan d = {width:.1f} mJ/cm2: line {factor(s, width):.4f}, "
          f"counting model {scan_M:.4f}")

# Other dose distributions: the skewed and uniform ones have standard deviation
# d; the Gaussian cut off at +-3 d has a slightly smaller one
shape = 16.0
scale = d / np.sqrt(shape)
skewness = -2 / np.sqrt(shape)
skew_M = quad(lambda g: gamma.pdf(g, shape) * np.exp(s * scale * (g - shape)),
              0, 120, points=[10, 20, 40], epsabs=0, epsrel=1e-9, limit=300)[0]
third_order = np.exp(0.5 * (s * d) ** 2 - s**3 * skewness * d**3 / 6)
assert abs(third_order / skew_M - 1) < 0.006
assert abs(third_order - skew_M) < 0.25 * abs(M - skew_M)
half = np.sqrt(3) * d
uniform_M = quad(linear_ratio, -half, half)[0] / (2 * half)
assert uniform_M < M < skew_M
limit = 3.0
cut_M = (gauss_average(lambda x: linear_ratio(x) * (abs(x) < limit * d), d,
                       [-limit * d, limit * d]) / (2 * ndtr(limit) - 1))
cut_formula = (M * (ndtr(limit - s * d) - ndtr(-limit - s * d))
               / (2 * ndtr(limit) - 1))
assert abs(cut_M / cut_formula - 1) < 1e-7
print(f"skewed dose, skewness {skewness:.2f}: factor {skew_M:.4f}, "
      f"change {100*(skew_M/M-1):.2f} %")
print(f"skewed dose, third-cumulant formula: {third_order:.4f}")
print(f"uniform dose: factor {uniform_M:.4f}, "
      f"change {100*(uniform_M/M-1):.2f} %")
print(f"dose limited to +-{limit:.0f} d: factor {cut_M:.4f}, "
      f"change {100*(cut_M/M-1):.2f} %")

# Additional failure modes with assumed strength at the mean dose
other_p0 = 1e-9
rise_decade = 4.0
print(f"assumed strength of each added failure mode: {other_p0:.1e}")
print(f"assumed rise of high-dose mode: one decade per {rise_decade:.1f} mJ/cm2")
for name, rise in (("constant floor", 0.0),
                   ("high-dose mode", np.log(10) / rise_decade)):
    total = gauss_average(
        lambda x: p0 * linear_ratio(x) + other_p0 * np.exp(rise * x), d)
    total_M = total / (p0 + other_p0)
    expected = (p0 * M + other_p0 * factor(rise, d)) / (p0 + other_p0)
    assert abs(total_M / expected - 1) < 1e-8
    print(f"with {name}: factor of total {total_M:.4f}, "
          f"change {100*(total_M/M-1):.2f} %")

# Groups of holes: one common dose per group
load = holes * p0
yield_fixed = np.exp(-load)
yield_independent = np.exp(-load * M)
yield_shared = gauss_average(lambda x: np.exp(-load * linear_ratio(x)), d)
rng = np.random.default_rng(12345)
groups = 400000
failures = rng.poisson(load * np.exp(-s * rng.normal(0, d, groups)))
mean_error = failures.std() / np.sqrt(groups)
sample_yield = np.mean(failures == 0)
yield_error = np.sqrt(sample_yield * (1 - sample_yield) / groups)
assert abs(failures.mean() - load * M) < 5 * mean_error
assert abs(sample_yield - yield_shared) < 5 * yield_error
assert yield_shared > yield_independent + 5 * yield_error
print(f"holes per group: {holes:.1e}")
print(f"mean failures per group: no dose variation {load:.3f}, "
      f"with variation {load*M:.4f}")
print(f"sampled mean failures per group: {failures.mean():.4f} "
      f"+- {mean_error:.4f}")
print(f"failure-free groups, no dose variation: {100*yield_fixed:.2f} %")
print(f"failure-free groups, independent doses: {100*yield_independent:.2f} %")
print(f"failure-free groups, shared dose: {100*yield_shared:.2f} %")
print(f"failure-free groups, sampled shared dose: {100*sample_yield:.2f} "
      f"+- {100*yield_error:.2f} %")
print("checks complete")
```

Output:

```
mean dose: 40.0 mJ/cm2
dose per decade of failure probability: 2.0 mJ/cm2
slope in decades: 0.500 per mJ/cm2
natural-log slope s: 1.1513 per mJ/cm2
dose standard deviation d: 0.60 mJ/cm2
relative dose standard deviation: 1.50 %
failure probability at mean dose p0: 1.0e-08
s*d: 0.6908
exponent s^2 d^2/2: 0.2386
factor, formula: 1.26945
factor, quadrature: 1.26945
average failure probability: 1.2695e-08
wrong factor if decade slope is used as s: 1.0460
mean dose shift among failures: -0.4145 mJ/cm2
dose spread among failures: 0.6000 mJ/cm2
share of failures below mean dose: 75.51 %
extra mean dose that restores p0: 0.2072 mJ/cm2
dose drop at which line reaches p=1: 16.00 mJ/cm2
stress case: p0 = 0.01, d = 3.0 mJ/cm2
stress case, simple formula: 3.894
stress case, average with p<=1: 0.1573
counting model: threshold count 35, mean count 80.33
counting model: failure probability at mean dose 1.025e-08
counting model: curvature c -0.02070 per (mJ/cm2)^2
counting model: factor by quadrature 1.26241
counting model: factor by curved formula 1.26252
counting model: change from straight line -0.55 %
counting model: dose shift among failures -0.4113 mJ/cm2
counting model: slope after averaging 1.1425 per mJ/cm2
counting model: shot noise as a dose spread 4.46 mJ/cm2
wrong factor if shot noise is put into d: 5.40e+05
scan d = 0.2 mJ/cm2: line 1.0269, counting model 1.0264
scan d = 0.4 mJ/cm2: line 1.1119, counting model 1.1096
scan d = 0.8 mJ/cm2: line 1.5283, counting model 1.5094
scan d = 1.2 mJ/cm2: line 2.5970, counting model 2.4847
skewed dose, skewness -0.50: factor 1.3102, change 3.21 %
skewed dose, third-cumulant formula: 1.3048
uniform dose: factor 1.2563, change -1.04 %
dose limited to +-3 d: factor 1.2594, change -0.79 %
assumed strength of each added failure mode: 1.0e-09
assumed rise of high-dose mode: one decade per 4.0 mJ/cm2
with constant floor: factor of total 1.2450, change -1.93 %
with high-dose mode: factor of total 1.2505, change -1.49 %
holes per group: 1.0e+08
mean failures per group: no dose variation 1.000, with variation 1.2695
sampled mean failures per group: 1.2686 +- 0.0024
failure-free groups, no dose variation: 36.79 %
failure-free groups, independent doses: 28.10 %
failure-free groups, shared dose: 37.33 %
failure-free groups, sampled shared dose: 37.30 +- 0.08 %
checks complete
```
